# Wannier Interpolation of Polar Electron-Phonon Coupling in a beta-Ga2O3 Model: test program

```python
"""
Result under test: electron-phonon matrix elements of a polar monoclinic crystal
can be Wannier interpolated after subtraction of the anisotropic dipole term
  L = i e^2/(eps0 Vol) sum_K (K.Z)/(K.eps.K) exp(-K.eps.K/4 Lam^2) exp(iK.(r-tau)),
which is restored at the target q. A quadrupole term removes the remaining
direction-dependent step at q=0.
K=q+G; Z: Born charges; eps: high-frequency dielectric tensor; r: Wannier centre;
tau: ion position. Energies in eV, lengths in angstrom.
The crystal is a round-parameter model with the C2/m topology of beta-Ga2O3.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.special import erf

rng = np.random.default_rng(7)
COUL = sc.e / sc.epsilon_0 * 1e10          # e^2/eps0 in eV angstrom

# ---------- crystal ----------
a, b, c, beta = 12.2, 3.0, 5.8, np.radians(104.0)
conv = np.array([[a, 0, 0], [0, b, 0], [c*np.cos(beta), 0, c*np.sin(beta)]])
cell = np.array([(conv[0] + conv[1])/2, conv[1], conv[2]])
vol = abs(np.linalg.det(cell))
recip = 2*np.pi*np.linalg.inv(cell).T
sites = [(0.09, 0.79), (0.34, 0.69), (0.17, 0.11), (0.50, 0.26), (0.83, 0.44)]
tau = np.array([p for x, z in sites for p in
                (np.array([x, 0, z]) @ conv, np.array([0.5-x, 0.5, 1-z]) @ conv)])
mass = np.array([70.0]*4 + [16.0]*6)       # atomic mass units
eps = np.array([[4.0, 0, 0.4], [0, 3.4, 0], [0.4, 0, 3.6]])
ztype = [np.array([[3.0, 0, 0.2], [0, 3.2, 0], [0.1, 0, 2.8]]),
         np.array([[3.2, 0, -0.2], [0, 3.4, 0], [-0.1, 0, 3.4]]),
         np.array([[-2.2, 0, 0.2], [0, -1.8, 0], [0.3, 0, -2.0]]),
         np.array([[-1.8, 0, -0.1], [0, -2.2, 0], [-0.2, 0, -2.4]])]
ztype.append(-sum(ztype))                  # charge neutrality
Z = np.repeat(np.array(ztype), 2, axis=0)  # Z[ion, field axis, displacement axis]
offs = [(0.2, 0.1), (-0.1, 0.3), (0.3, -0.1), (-0.2, -0.2), (0.1, 0.3)]
delta = np.array([s*np.array([x, 0, z]) for x, z in offs for s in (1, -1)])
FRAC = 0.3                                 # share of Z centred at tau+delta
core = np.array([-30.0]*4 + [20.0]*6)      # local ion potential, eV angstrom^3
SIGMA, WCORE, LAM = 0.8, 0.7, 1.0
host = [2, 3]                              # ions carrying the two orbitals
orb = tau[host]
zflat = Z.transpose(1, 0, 2).reshape(3, 30)
quad = FRAC*(np.einsum('sba,sc->sbca', Z, delta) + np.einsum('sca,sb->sbca', Z, delta))
qflat = quad.transpose(1, 2, 0, 3).reshape(9, 30)


def g_sphere(radius):
    top = [int(radius*np.linalg.norm(v)/(2*np.pi)) + 1 for v in cell]
    n = np.array(list(itertools.product(*[range(-t, t+1) for t in top])))
    g = n @ recip
    return g[np.linalg.norm(g, axis=1) < radius]


G_FULL, G_LONG = g_sphere(9.0), g_sphere(7.0)


def shifted(q, gset):
    k = gset + q
    return k[np.sum(k*k, axis=1) > 1e-20]


def lattice_sum(k, weight, response):
    """Sum over K of the ion response evaluated at both orbital centres."""
    left = weight[:, None]*np.exp(1j*k @ orb.T)
    right = response.reshape(-1, 10, 3)*np.exp(-1j*k @ tau.T)[:, :, None]
    return (left.T @ right.reshape(-1, 30)).reshape(2, 10, 3)/vol


def onsite_raw(q):
    """Microscopic coupling with finite orbitals and off-centre dynamical charge."""
    k = shifted(q, G_FULL)
    k2 = np.sum(k*k, axis=1)
    kek = np.sum((k @ eps)*k, axis=1)
    spread = 1 - FRAC + FRAC*np.exp(-1j*k @ delta.T)
    resp = 1j*COUL*(k @ zflat).reshape(-1, 10, 3)*spread[:, :, None]/kek[:, None, None]
    resp = resp - 1j*k[:, None, :]*core[None, :, None]*np.exp(-k2*WCORE**2/2)[:, None, None]
    return lattice_sum(k, np.exp(-k2*SIGMA**2/2), resp)


FORCE0 = onsite_raw(np.zeros(3)).sum(axis=1)


def onsite(q):
    """Each orbital rides on its host ion."""
    out = onsite_raw(q)
    for m in range(2):
        out[m, host[m]] -= FORCE0[m]
    return out


def long_range(q, tensor=eps):
    """Dipole term and dipole-plus-quadrupole term."""
    k = shifted(q, G_LONG)
    kek = np.sum((k @ tensor)*k, axis=1)
    env = np.exp(-kek/(4*LAM**2))/kek
    kk = (k[:, :, None]*k[:, None, :]).reshape(-1, 9)
    dip = lattice_sum(k, env, 1j*COUL*(k @ zflat))
    return dip, dip + lattice_sum(k, env, 0.5*COUL*(kk @ qflat))


# ---------- electrons: hopping and its change with distance ----------
HOP0, HOPLEN = -0.8, 1.5


def hopping(d):
    return HOP0*np.exp(-(d - 3.0)/HOPLEN)


bonds = []
for m, n in itertools.product(range(2), repeat=2):
    for r in itertools.product(range(-2, 3), repeat=3):
        vec = orb[n] + np.array(r) @ cell - orb[m]
        if 0.1 < np.linalg.norm(vec) < 5.0:
            bonds.append((m, n, np.array(r), vec, np.linalg.norm(vec)))
assert max(np.abs(x[2]).max() for x in bonds) == 1


def bloch(k):
    k = np.asarray(k)
    h = np.zeros(k.shape[:-1] + (2, 2), complex)
    for m, n, r, vec, d in bonds:
        h[..., m, n] += hopping(d)*np.exp(1j*k @ (r @ cell))
    return np.linalg.eigh(h)


def hopping_coupling(ks, qs):
    out = np.zeros((len(ks), len(qs), 2, 2, 10, 3), complex)
    for m, n, r, vec, d in bonds:
        slope = -hopping(d)/HOPLEN*vec/d
        pk = np.exp(1j*ks @ (r @ cell))[:, None]
        pq = np.exp(1j*qs @ (r @ cell))[None, :]
        out[:, :, m, n, host[n]] += (pk*pq)[..., None]*slope
        out[:, :, m, n, host[m]] -= pk[..., None]*slope
    return out


def add_diagonal(matrix, diagonal):
    out = matrix.copy()
    for m in range(2):
        out[..., m, m, :, :] += diagonal[..., m, :, :]
    return out


def direct(k, q):
    return add_diagonal(hopping_coupling(k[None], q[None])[0, 0], onsite(q))


# ---------- test: hopping coupling from a displaced supercell ----------
cells = np.array(list(itertools.product(range(3), repeat=3)))
kt, qt = np.array([1, 0, 2])/3 @ recip, np.array([1, 2, 1])/3 @ recip
move = rng.normal(size=(2, 3))


def supercell(pattern, step):
    h = np.zeros((54, 54))
    for i, ci in enumerate(cells):
        for m, n, r, vec, d in bonds:
            j = int(((ci + r) % 3) @ np.array([9, 3, 1]))
            sep = vec + step*(pattern[j]*move[n] - pattern[i]*move[m])
            h[2*i+m, 2*j+n] += hopping(np.linalg.norm(sep))
    return h


def derivative(pattern):
    return (supercell(pattern, 1e-4) - supercell(pattern, -1e-4))/2e-4


angle = cells @ cell @ qt
dh = derivative(np.cos(angle)) + 1j*derivative(np.sin(angle))


def cell_state(k, u):
    phase = np.exp(1j*cells @ cell @ k)/np.sqrt(27)
    return (phase[:, None, None]*u[None]).reshape(54, 2)


uk, ukq = bloch(kt)[1], bloch(kt + qt)[1]
from_cell = cell_state(kt + qt, ukq).conj().T @ dh @ cell_state(kt, uk)
wan = np.einsum('mnsa,sa->mn', hopping_coupling(kt[None], qt[None])[0, 0][:, :, host], move)
from_formula = ukq.conj().T @ wan @ uk
err_cell = np.abs(from_cell - from_formula).max()
assert err_cell < 1e-6 and np.abs(from_formula).max() > 1e-3

# ---------- test: long-range term from a damped real-space dipole sum ----------
qr = np.array([0.3, 0.2, 0.4]) @ recip
ion = 4
width = 25.0
reach = 5*np.sqrt(2)*width + 15
top = [int(reach*np.linalg.norm(v)/(2*np.pi)) + 1 for v in recip]
grid3 = np.meshgrid(*[np.arange(-t, t+1) for t in top], indexing='ij')
rr = np.stack([x.ravel() for x in grid3], axis=1) @ cell
rho = orb[0] - tau[ion] - rr
keep = np.sum(rho*rho, axis=1) < reach**2
rr, rho = rr[keep], rho[keep]
einv = np.linalg.inv(eps)
s = np.sqrt(np.sum((rho @ einv)*rho, axis=1))
radial = 2*LAM/np.sqrt(np.pi)*np.exp(-(LAM*s)**2)/s - erf(LAM*s)/s**2
field = COUL/(4*np.pi*np.sqrt(np.linalg.det(eps)))*(radial/s)[:, None]*(rho @ einv)
wave = np.exp(1j*rr @ qr)
dist2 = np.sum(rho*rho, axis=1)


def damped(w):
    return ((wave*np.exp(-dist2/(2*w*w))) @ field) @ Z[ion]


real_sum = 2*damped(np.sqrt(2)*width) - damped(width)
k_sum = long_range(qr)[0][0, ion]
err_real = np.linalg.norm(real_sum - k_sum)/np.linalg.norm(k_sum)
assert err_real < 2e-3                      # finite damping width
assert np.abs(onsite(qr + recip[0]) - onsite(qr)).max() < 1e-4  # finite G sphere

# ---------- tests: small-q behaviour ----------
ex, ey, ez = np.eye(3)
iso = np.eye(3)*np.trace(eps)/3
full_ratio = np.linalg.norm(onsite(1e-5*ex))/np.linalg.norm(onsite(1e-4*ex))
iso_norm = [np.linalg.norm(onsite(x*ex) - long_range(x*ex, iso)[0]) for x in (1e-4, 1e-5)]
iso_ratio = iso_norm[1]/iso_norm[0]
assert abs(full_ratio - 10) < 0.5 and abs(iso_ratio - 10) < 0.5


def remainder(q, order):
    return onsite(q) - long_range(q)[order]


drift = np.abs(remainder(1e-5*ex, 0) - remainder(1e-4*ex, 0)).max()
step_dip = np.abs(remainder(1e-5*ex, 0) - remainder(1e-5*ez, 0)).max()
step_quad = np.abs(remainder(1e-5*ex, 1) - remainder(1e-5*ez, 1)).max()
assert drift < 0.02 and step_dip > 0.01 and step_quad < 0.02*step_dip
translation = max(np.abs(onsite(1e-5*e).sum(axis=1)).max() for e in (ex, ey, ez))
assert translation < 1e-2

# ---------- Wannier interpolation ----------
kint = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
kgrid = kint/3 @ recip


class Interpolator:
    def __init__(self, dims, qfrac, data):
        box = np.array(list(itertools.product(*[range(x) for x in dims])))
        images = np.array(list(itertools.product(range(-2, 2), repeat=3)))*np.array(dims)
        self.rimg = (box[:, None] + images[None]) @ cell
        self.weight = np.zeros((2, 10) + self.rimg.shape[:2])
        self.near = np.zeros((2, 10, len(box)))
        for m in range(2):
            for ion_index in range(10):
                d = np.linalg.norm(orb[m] - tau[ion_index] - self.rimg, axis=2)
                low = d.min(axis=1)
                mask = d < low[:, None] + 1e-6
                self.weight[m, ion_index] = mask/mask.sum(axis=1)[:, None]
                self.near[m, ion_index] = low
        fq = np.exp(-2j*np.pi*box @ qfrac.T)/len(box)
        fk = np.exp(-2j*np.pi*kint @ (kint/3).T)/27
        self.coef = np.tensordot(fk, np.tensordot(fq, data, axes=(1, 1)), axes=(1, 1))

    def __call__(self, k, q):
        pe = np.exp(1j*kint @ cell @ k)
        pq = np.sum(self.weight*np.exp(1j*self.rimg @ q), axis=3)
        part = np.tensordot(pe, self.coef, axes=(0, 0))
        return np.einsum('msr,rmnsa->mnsa', pq, part)

    def tail(self, radius):
        home = int(np.where(np.all(kint == 0, axis=1))[0][0])
        return max(np.abs(self.coef[home][:, m, m, i][self.near[m, i] > radius]).max()
                   for m in range(2) for i in range(10))


names = ('none', 'dipole', 'dipole+quadrupole')
targets = [(x @ recip, y @ recip) for x, y in rng.uniform(-0.5, 0.5, size=(16, 2, 3))]
reference = [direct(k, q) for k, q in targets]
target_long = [long_range(q) for k, q in targets]
ref_rms = np.sqrt(np.mean(np.abs(reference)**2))
errors, tails, saved = {}, {}, {}
for n in (3, 4, 6):
    dims = (n, 2*n, n)
    qf = np.array(list(itertools.product(*[range(x) for x in dims])))/np.array(dims)
    qf = qf - np.floor(qf + 0.5)
    qc = qf @ recip
    full = add_diagonal(hopping_coupling(kgrid, qc), np.array([onsite(q) for q in qc])[None])
    lr = np.array([long_range(q) for q in qc])
    for order, name in enumerate(names):
        data = full if order == 0 else add_diagonal(full, -lr[None, :, order-1])
        model = Interpolator(dims, qf, data)
        sq = []
        for (k, q), ref, tl in zip(targets, reference, target_long):
            val = model(k, q)
            if order:
                val = add_diagonal(val, tl[order-1])
            sq.append(np.mean(np.abs(val - ref)**2))
        errors[n, name] = np.sqrt(np.mean(sq))
        if n == 6:
            tails[name] = model.tail(8.0)
        if n == 4:
            saved[name] = model
            if order == 1:
                u1 = bloch(kgrid[:, None] + qc[None])[1]
                u0 = bloch(kgrid)[1]
                u1 = u1*np.exp(2j*np.pi*rng.random(u1.shape[:2] + (1, 2)))
                u0 = u0*np.exp(2j*np.pi*rng.random((27, 1, 2)))
                rough = np.einsum('kqmi,kqmnsa,knj->kqijsa', u1.conj(), data, u0, optimize=True)
                rough_model = Interpolator(dims, qf, rough)
    assert errors[n, 'dipole'] < 0.3*errors[n, 'none']
    assert errors[n, 'dipole+quadrupole'] < 0.5*errors[n, 'dipole']
for name in names[1:]:
    assert errors[6, name] < errors[3, name]
assert errors[6, names[2]] < 0.02*ref_rms
assert tails['dipole'] < 0.2*tails['none'] and tails[names[2]] < tails['dipole']


def lowest_band(matrix, k, q):
    return np.einsum('m,mnsa,n->sa', bloch(k+q)[1][:, 0].conj(), matrix, bloch(k)[1][:, 0])


gauge = []
for (k, q), ref, tl in zip(targets, reference, target_long):
    exact = np.linalg.norm(lowest_band(add_diagonal(ref, -tl[0]), k, q))
    smooth = np.linalg.norm(lowest_band(saved['dipole'](k, q), k, q))
    random_phase = np.linalg.norm(rough_model(k, q)[0, 0])
    gauge.append([abs(smooth - exact)/exact, abs(random_phase - exact)/exact])
gauge_error = np.mean(gauge, axis=0)
assert gauge_error[1] > 5*gauge_error[0]

# ---------- phonon model and mode couplings ----------
SPRING, SPRINGLEN, LAMPH = 8.0, 0.4, 0.35
springs = []
for i, j in itertools.product(range(10), repeat=2):
    for r in itertools.product(range(-2, 3), repeat=3):
        rv = np.array(r) @ cell
        d = np.linalg.norm(tau[j] + rv - tau[i])
        if 0.1 < d < 3.4:
            springs.append((i, j, rv, SPRING*np.exp(-(d - 1.9)/SPRINGLEN)))


def phonons(q):
    small = np.zeros((10, 10), complex)
    for i, j, rv, strength in springs:
        small[i, i] += strength
        small[i, j] -= strength*np.exp(1j*q @ rv)
    k = shifted(q, G_LONG)
    kek = np.sum((k @ eps)*k, axis=1)
    v = (k @ zflat).reshape(-1, 10, 3)*np.exp(1j*k @ tau.T)[:, :, None]
    v = v.reshape(-1, 30)*np.sqrt(np.exp(-kek/(4*LAMPH**2))/kek)[:, None]
    dyn = np.kron(small, np.eye(3)) + COUL/vol*(v.T @ v.conj())
    root = np.repeat(np.sqrt(mass), 3)
    w2, vec = np.linalg.eigh(dyn/np.outer(root, root))
    assert w2.min() > 0
    omega = np.sqrt(w2*sc.e*1e20/sc.atomic_mass)
    length = np.sqrt(sc.hbar/(2*sc.atomic_mass*omega))*1e10
    return sc.hbar*omega/sc.e, vec/root[:, None]*length[None]


QSIZE = 0.1
rows = []
for label, e in zip('xyz', (ex, ey, ez)):
    q, k = QSIZE*e, np.zeros(3)
    energy, modes = phonons(q)
    ref = np.abs(lowest_band(direct(k, q), k, q).ravel() @ modes)
    nu = int(np.argmax(ref))
    vals = []
    for order, name in enumerate(names):
        mat = saved[name](k, q)
        if order:
            mat = add_diagonal(mat, long_range(q)[order-1])
        vals.append(abs(lowest_band(mat, k, q).ravel() @ modes[:, nu]))
    assert abs(vals[0]/ref[nu] - 1) > 0.3
    assert abs(vals[1]/ref[nu] - 1) < 0.05 and abs(vals[2]/ref[nu] - 1) < 0.02
    rows.append((label, nu+1, energy[nu]*1e3, ref[nu]*1e3, [x*1e3 for x in vals]))

# ---------- output ----------
print(f"cell a, b, c: {a:.1f}, {b:.1f}, {c:.1f} angstrom; beta {np.degrees(beta):.0f} deg")
print(f"primitive volume: {vol:.3f} angstrom^3; ions: {len(tau)}")
print(f"eps xx, yy, zz, xz: {eps[0,0]:.1f}, {eps[1,1]:.1f}, {eps[2,2]:.1f}, {eps[0,2]:.1f}")
for i, label in enumerate(('Ga I', 'Ga II', 'O I', 'O II', 'O III')):
    zi = ztype[i]
    print(f"Z {label} xx,yy,zz,xz,zx (e): {zi[0,0]:.1f} {zi[1,1]:.1f} {zi[2,2]:.1f}"
          f" {zi[0,2]:.1f} {zi[2,0]:.1f}")
print(f"orbital sigma: {SIGMA:.1f} angstrom; envelope Lambda: {LAM:.1f} 1/angstrom")
print(f"off-centre charge share: {FRAC:.1f}; hopping at 3 angstrom: {HOP0:.1f} eV")
print(f"supercell derivative, largest discrepancy: {err_cell:.1e} eV/angstrom")
print(f"real-space versus K sum, relative discrepancy: {err_real:.1e}")
print(f"norm ratio for q/10, full coupling: {full_ratio:.3f}")
print(f"norm ratio for q/10, isotropic subtraction: {iso_ratio:.3f}")
print(f"x-z step after dipole subtraction: {step_dip:.4f} eV/angstrom")
print(f"x-z step after quadrupole subtraction: {step_quad:.1e} eV/angstrom")
print(f"uniform translation coupling at q=1e-5: {translation:.1e} eV/angstrom")
print(f"random test pairs: {len(targets)}; reference rms: {ref_rms:.4f} eV/angstrom")
for n in (3, 4, 6):
    print(f"q grid {n}x{2*n}x{n}, k grid 3x3x3, rms errors in eV/angstrom:")
    print("  none {:.5f}; dipole {:.5f}; dipole+quadrupole {:.5f}".format(
        *[errors[n, x] for x in names]))
print("largest coefficient beyond 8 angstrom, 6x12x6 grid (eV/angstrom):")
print("  none {:.5f}; dipole {:.5f}; dipole+quadrupole {:.5f}".format(*[tails[x] for x in names]))
print(f"remainder norm error, smooth gauge: {100*gauge_error[0]:.2f} percent")
print(f"remainder norm error, band basis, one draw of random phases: {100*gauge_error[1]:.1f} percent")
print(f"mode example: k=0, |q|={QSIZE:.1f} 1/angstrom, q grid 4x8x4")
for label, nu, energy, ref, vals in rows:
    print(f"q along {label}: branch {nu}, phonon {energy:.2f} meV, direct |g| {ref:.2f} meV")
    print("  none {:.2f}; dipole {:.2f}; dipole+quadrupole {:.2f} meV".format(*vals))
print("PASS")
```

Running it gives:

```
cell a, b, c: 12.2, 3.0, 5.8 angstrom; beta 104 deg
primitive volume: 102.987 angstrom^3; ions: 10
eps xx, yy, zz, xz: 4.0, 3.4, 3.6, 0.4
Z Ga I xx,yy,zz,xz,zx (e): 3.0 3.2 2.8 0.2 0.1
Z Ga II xx,yy,zz,xz,zx (e): 3.2 3.4 3.4 -0.2 -0.1
Z O I xx,yy,zz,xz,zx (e): -2.2 -1.8 -2.0 0.2 0.3
Z O II xx,yy,zz,xz,zx (e): -1.8 -2.2 -2.4 -0.1 -0.2
Z O III xx,yy,zz,xz,zx (e): -2.2 -2.6 -1.8 -0.1 -0.1
orbital sigma: 0.8 angstrom; envelope Lambda: 1.0 1/angstrom
off-centre charge share: 0.3; hopping at 3 angstrom: -0.8 eV
supercell derivative, largest discrepancy: 1.8e-09 eV/angstrom
real-space versus K sum, relative discrepancy: 1.2e-05
norm ratio for q/10, full coupling: 10.000
norm ratio for q/10, isotropic subtraction: 10.000
x-z step after dipole subtraction: 0.1467 eV/angstrom
x-z step after quadrupole subtraction: 8.0e-05 eV/angstrom
uniform translation coupling at q=1e-5: 5.8e-04 eV/angstrom
random test pairs: 16; reference rms: 1.0121 eV/angstrom
q grid 3x6x3, k grid 3x3x3, rms errors in eV/angstrom:
  none 0.07302; dipole 0.00207; dipole+quadrupole 0.00044
q grid 4x8x4, k grid 3x3x3, rms errors in eV/angstrom:
  none 0.05598; dipole 0.00133; dipole+quadrupole 0.00023
q grid 6x12x6, k grid 3x3x3, rms errors in eV/angstrom:
  none 0.03324; dipole 0.00053; dipole+quadrupole 0.00006
largest coefficient beyond 8 angstrom, 6x12x6 grid (eV/angstrom):
  none 0.19257; dipole 0.00363; dipole+quadrupole 0.00163
remainder norm error, smooth gauge: 0.05 percent
remainder norm error, band basis, one draw of random phases: 23.5 percent
mode example: k=0, |q|=0.1 1/angstrom, q grid 4x8x4
q along x: branch 30, phonon 112.83 meV, direct |g| 876.87 meV
  none 191.66; dipole 876.86; dipole+quadrupole 876.83 meV
q along y: branch 30, phonon 118.80 meV, direct |g| 1079.15 meV
  none 222.93; dipole 1079.21; dipole+quadrupole 1079.20 meV
q along z: branch 30, phonon 115.22 meV, direct |g| 970.35 meV
  none 198.30; dipole 970.42; dipole+quadrupole 970.33 meV
PASS
```
